# Exchange coupling of spin-half defects from collinear supercell energies

## The problem

Identical point defects, each carrying spin $S=1/2$, occupy the sites of a simple cubic superlattice inside a host crystal. Their low-energy spin Hamiltonian is taken to be

$$H=NE_0+J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j .$$

Here $N$ is the number of defects, spins are in units of $\hbar$, and each nearest-neighbour pair is counted once. Positive $J$ is therefore antiferromagnetic. A first-principles calculation supplies total energies for two collinear arrangements: ferromagnetic (FM), with all spins up, and checkerboard antiferromagnetic (AFM), with every nearest neighbour reversed. Geometry is held fixed between them.

## Part (a): the two energies

**Question.** Represent each arrangement by a product of up and down spins. Find both energies per defect and a formula for $J$.

**Answer.** Write the coupling of one pair as

$$\mathbf S_i\cdot\mathbf S_j=S_i^zS_j^z+\tfrac12\left(S_i^+S_j^-+S_i^-S_j^+\right).$$

For parallel spins the flip terms give zero, because one of the two spins cannot be raised or lowered further. For antiparallel spins they exchange up and down. The new state is orthogonal to the original one, so the expectation value is again zero. Only the first term contributes:

$$\langle\mathbf S_i\cdot\mathbf S_j\rangle=
\begin{cases}+1/4,&\text{parallel}\\-1/4,&\text{antiparallel.}\end{cases}$$

Each defect has six nearest neighbours and each bond belongs to two defects, so there are $6/2=3$ bonds per defect. Thus

$$e_{\rm FM}=E_0+\tfrac34J,\qquad e_{\rm AFM}=E_0-\tfrac34J,$$

$$e_{\rm FM}-e_{\rm AFM}=\tfrac32J,\qquad
J=\frac{2}{3}\,\frac{E_{\rm FM}-E_{\rm AFM}}{N}.$$

Capital $E$ denotes the energy of a magnetic cell containing $N$ defects. The unknown $E_0$ cancels. If the AFM cell is lower in energy, $J$ is positive.

The formula rests on identifying the computed collinear energies with product-state expectation values. That is reasonable for a broken-symmetry mean-field solution if each defect keeps a localized moment close to one electron spin and both arrangements are insulating.

## Part (b): collinear energies and quantum eigenvalues

**Question.** Is the checkerboard state an eigenstate? Compare the collinear difference with the true singlet-triplet gap for two spins, and estimate the error made on the lattice if the quantum ground-state energy is inserted in the formula of part (a).

**Answer.** It is not an eigenstate, since the flip terms turn it into other states even though their expectation value vanishes.

For two spins with total spin $S_t$,

$$\mathbf S_1\cdot\mathbf S_2=\tfrac12\left[S_t(S_t+1)-\tfrac34-\tfrac34\right].$$

The triplet energy is $J/4$ and the singlet energy is $-3J/4$, a gap of $J$. The collinear up-down state has energy $-J/4$, being an equal mixture of singlet and triplet. The collinear difference is therefore only $J/2$.

For the lattice, use linear spin-wave theory. Let boson operators $a$ and $b$ describe deviations from the up and down sublattices: $S^z=S-a^\dagger a$, $S^+\simeq\sqrt{2S}\,a$ on the first, and $S^z=-S+b^\dagger b$, $S^+\simeq\sqrt{2S}\,b^\dagger$ on the second. To quadratic order one bond becomes

$$-S^2+S\left(a^\dagger a+b^\dagger b+ab+a^\dagger b^\dagger\right).$$

Summing over bonds and Fourier transforming gives

$$H-NE_0=-3NJS^2+6JS\sum_{\mathbf k}\left[a^\dagger_{\mathbf k}a_{\mathbf k}+b^\dagger_{-\mathbf k}b_{-\mathbf k}+\gamma_{\mathbf k}(a_{\mathbf k}b_{-\mathbf k}+a^\dagger_{\mathbf k}b^\dagger_{-\mathbf k})\right],$$

with $\gamma_{\mathbf k}=(\cos k_x+\cos k_y+\cos k_z)/3$ and $N/2$ wavevectors. Substitute $a=\alpha\cosh\theta-\beta^\dagger\sinh\theta$ and $b=\beta\cosh\theta-\alpha^\dagger\sinh\theta$. The terms that create or destroy pairs cancel when $\tanh2\theta=\gamma$. The constant left in the bracket is

$$2\sinh^2\theta-2\gamma\sinh\theta\cosh\theta=\cosh2\theta-1-\gamma\sinh2\theta=\sqrt{1-\gamma^2}-1 .$$

Since there are $N/2$ such constants, the energy per defect for $S=1/2$ is

$$e_{\rm q}-E_0=J\left[-\tfrac34+\tfrac32\left(\left\langle\sqrt{1-\gamma^2}\right\rangle-1\right)\right]\simeq-0.896J .$$

This is an estimate. A rigorous lower bound follows by dividing the bonds into $N/2$ stars, each with a central spin from one sublattice and its six neighbours. If the outer spins combine to $L$, the lowest energy of the star is $-J(L+1)/2$ for $L>0$. The largest value, $L=3$, gives $-2J$. The ground energy of a sum cannot lie below the sum of the separate ground energies, so $e_{\rm q}-E_0\ge-J$.

Using the spin-wave energy with the factor $3/2$ would return $(0.750+0.896)/1.5=1.097$ times the true $J$, an error of about 10%. The factor belongs to collinear energies.

## Part (c): more distant neighbours

**Question.** Let $J_n$ couple defects whose squared separation is $n$ in units of the squared spacing. What does the formula of part (a) then return? Use layered and columnar orders to separate $J_1$, $J_2$ and $J_3$.

**Answer.** Reversing a bond from parallel to antiparallel lowers the energy by $J_n/2$. Sharing the bond between two defects supplies another factor $1/2$. If $a_n$ neighbours in shell $n$ are antiparallel, the drop below the ferromagnet is therefore

$$D=\sum_n\frac{a_nJ_n}{4}\quad\text{per defect.}$$

In the checkerboard, the sign of a spin is $(-1)^{x+y+z}$. All 6 neighbours in shell 1, all 8 in shell 3 and all 24 in shell 5 are antiparallel. Shells 2 and 4 are parallel. Through shell 5,

$$D_G=\tfrac32J_1+2J_3+6J_5,\qquad
\tfrac23D_G=J_1+\tfrac43J_3+4J_5 .$$

The second-neighbour coupling cancels, however large it is within this spin model. The third-neighbour coupling does not.

Layered order has sign $(-1)^z$ and antiparallel counts $2,8,8$ in the first three shells. Columnar order has sign $(-1)^{x+y}$ and counts $4,8,0$. Neglecting farther shells,

$$D_L=\tfrac12J_1+2J_2+2J_3,\qquad D_C=J_1+2J_2,\qquad D_G=\tfrac32J_1+2J_3 .$$

In $D_G+D_C-D_L$ the terms in $J_2$ and $J_3$ cancel and $2J_1$ remains. Hence

$$J_1=\tfrac12(D_G+D_C-D_L),\quad
J_2=\tfrac12(D_C-J_1),\quad
J_3=\tfrac12\left(D_G-\tfrac32J_1\right).$$

## Part (d): a microscopic check

**Question.** Give each defect one orbital and one electron, with nearest-neighbour hopping amplitude $t$ and on-site repulsion $U\gg t$. Obtain the collinear mean-field energies through order $t^4$, deduce $J$, and compare it with the exact singlet-triplet gap of two defects.

**Answer.** In the ferromagnet the up-spin band is full. The hopping energies sum to zero over a full band, and there is no double occupation. Its energy equals that of isolated defects, which is set to zero.

In the checkerboard, let $m$ be the magnitude of the difference between up and down occupations. An up electron has site energies $U(1-m)/2$ and $U(1+m)/2$ on the two sublattices, connected by the band energy $\varepsilon_{\mathbf k}=-2t(\cos k_x+\cos k_y+\cos k_z)$. The resulting levels are

$$\frac U2\pm\sqrt{\varepsilon_{\mathbf k}^2+\Delta^2},\qquad \Delta=\frac{Um}{2}.$$

The lower levels are filled for both spins. Mean field counts the repulsion twice, so $U\langle n_\uparrow\rangle\langle n_\downarrow\rangle=U(1-m^2)/4$ must be subtracted once per defect:

$$e(m)=\frac U4+\frac{Um^2}{4}-\left\langle\sqrt{\varepsilon^2+\Delta^2}\right\rangle .$$

Set $m=1-x$ with small $x$, and define $M_2=\langle\varepsilon^2\rangle$ and $M_4=\langle\varepsilon^4\rangle$. Expanding the root as $\Delta+\varepsilon^2/(2\Delta)-\varepsilon^4/(8\Delta^3)$ gives

$$e=\frac{Ux^2}{4}-\frac{M_2}{U}(1+x)+\frac{M_4}{U^3}+\cdots .$$

Self-consistency is the condition $de/dx=0$, so $x=2M_2/U^2$. Substitution gives

$$e=-\frac{M_2}{U}+\frac{M_4-M_2^2}{U^3}+\cdots .$$

Averages of the cosines give $M_2=4t^2(3/2)=6t^2$. For the fourth moment, the three single-cosine terms contribute $3(3/8)$ and the three pairs contribute $3\times6\times(1/4)$. Thus $M_4=16t^4(45/8)=90t^4$, and

$$e_{\rm AFM}=-\frac{6t^2}{U}+\frac{54t^4}{U^3},\qquad
J=-\frac23e_{\rm AFM}=\frac{4t^2}{U}\left(1-\frac{9t^2}{U^2}\right).$$

For two defects, the triplet energy is zero because hopping is blocked. The covalent singlet has energy zero before hopping and couples with strength $2t$ to the symmetric ionic singlet at $U$. The lower singlet lies at $[U-\sqrt{U^2+16t^2}]/2$, so the gap is

$$J_{\rm pair}=\frac{\sqrt{U^2+16t^2}-U}{2}
=\frac{4t^2}{U}\left(1-\frac{4t^2}{U^2}+\cdots\right).$$

The two routes agree at leading order. The lattice route uses collinear energies and $3/2$; the pair route uses eigenvalues and a factor of one. Beyond leading order the collinear mapping is itself approximate: for the pair, $M_2=t^2$ and $M_4=t^4$, so collinear mean field with the factor $1/2$ gives $J=4t^2/U$ with no fourth-order term, whereas the exact gap has the coefficient 4. Identifying mean-field energies with product-state values is reliable only at order $t^2/U$.

The ferromagnetic energy also shows that $E_0$ is not the isolated-defect energy. In this model $0=E_0+3J/4$, so $E_0=-3J/4$. One cannot remove interaction from a one-defect ferromagnetic cell by subtracting $3J/4$ and calling the remainder the isolated energy.

## Part (e): extracting numbers

**Question.** A model of a deep centre in silicon has a spacing of 1.629 nm, $U=0.5$ eV, and hoppings of 10.000, 3.248 and 1.370 meV in the first three shells. Self-consistent mean field gives an FM minus checkerboard difference of 9.7858 meV for eight defects. The layered and columnar drops are 0.5967 and 0.9640 meV per defect. Extract and interpret $J$.

**Answer.** The simple formula gives

$$J=\frac{9.7858\ {\rm meV}}{1.5\times8}=0.815\ {\rm meV},$$

or $J/k_B=9.46$ K. The conditions of part (a) hold here: the checkerboard moment is 0.995 electron spins, and the one-electron gaps are 0.358 eV (FM) and 0.456 eV (AFM).

The checkerboard drop per defect is $D_G=1.2232$ meV. Part (c) then gives

$$J_1=\tfrac12(1.2232+0.9640-0.5967)=0.795\ {\rm meV},$$

with $J_2=0.084$ meV and $J_3=0.015$ meV. Within this three-shell fit, the third-shell term makes the simple result larger than $J_1$ by 2.5% of $J_1$. Fourth- and fifth-shell hoppings are absent from the calculation. The fourth shell is parallel in all three orders and leaves the drops unchanged. For the fifth, extending the same exponential decay of hopping, with length 0.60 nm, suggests a further bias of about 0.5% at leading order; the term $4J_5$ enters the fitted $J_1$ as well, so the three-shell fit does not remove it. These percentages are not exactly the effect of switching a hopping on: in self-consistent mean field, adding the third-shell hopping raises the simple result by 2.3%, and then adding the fifth-shell hopping raises it by about 0.4%. Terms of fourth order in hopping, which mix the shells, account for the third-shell difference and most of the fifth-shell one. A small remainder in the latter arises because the 0.4% is taken relative to a result that already includes the third shell, not relative to $J_1$.

The leading formula gives $4(10)^2/500=0.800$ meV. Since $(t/U)^2=4\times10^{-4}$, part (d) predicts a reduction of $9\times4\times10^{-4}=0.36\%$ when nearest hopping acts alone. The self-consistent value is 0.797 meV, and the exact pair gap is 0.799 meV.

The value must travel with its Hamiltonian. For $H=-2J'\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j$, comparison of coefficients gives $J'=-J/2=-0.408$ meV. For $H=-J'\sum_{\langle ij\rangle}\mathbf e_i\cdot\mathbf e_j$ with unit vectors, $\mathbf S=\mathbf e/2$ gives $J'=-J/4=-0.204$ meV.

## Part (f): cell shape, sampling and energy errors

**Question.** What is the smallest checkerboard cell? What goes wrong in a cell doubled along one axis, or in an eight-defect cell sampled only at $\Gamma$? How accurate must the energies be?

**Answer.** The smallest cell has two defects and translations $(0,1,1)$, $(1,0,1)$ and $(1,1,0)$ in units of the spacing. These preserve the sign $(-1)^{x+y+z}$. With 216 host sites per defect it contains 432 host sites, against 1728 in the cubic eight-defect cell. With adequate sampling both cells give 0.815 meV.

A cell doubled along one axis permits layered order, not the checkerboard. Dividing its energy drop by $3/2$ would give $0.5967/1.5=0.398$ meV, about half the correct value. With nearest neighbours alone the correct divisor would be $1/2$, but here $J_2$ and $J_3$ also contribute.

In the eight-defect cell, the neighbours at $+x$ and $-x$ are periodic copies of one site. At $\Gamma$ their hopping amplitudes add to $2t$. There are three such distinct neighbours, so

$$M_2=3(2t)^2=12t^2$$

instead of $6t^2$. The apparent $J$ doubles at leading order; the calculation with nearest hopping gives a factor 1.994. With all three hoppings the $\Gamma$-only value is 1.74 meV. The error comes from adding amplitudes before squaring, and it is removed by sampling wavevectors, not by changing the factor $3/2$.

An error $\delta E$ in the cell energy difference produces $\delta J=\delta E/(1.5N)$. For $\delta E=1$ meV this is 0.333 meV in the two-defect cell and 0.083 meV in the eight-defect cell, or 41% and 10% of the extracted $J$. The larger cell helps if $\delta E$ stays fixed. If the error grows in proportion to $N$, the advantage disappears. Matched cells, geometries and wavevector meshes help systematic errors cancel.

## Part (g): relation to real defects in silicon

**Question.** Which conclusions carry over to a real sample?

**Answer.** The lattice constant of silicon, about 0.54 nm, enters the model as 0.543 nm, and a repulsion of order 0.5 eV is a rough value for a deep centre. The hopping and its decay length are chosen, so $J=0.815$ meV is not a prediction for a named defect. One defect per $(1.629\ {\rm nm})^3$ means about $2.3\times10^{20}\ {\rm cm^{-3}}$, a very high density set by the supercell. Shallow donors at this density would be metallic, and the localized-spin mapping would fail. Deep centres are not automatically safe either: taking 0.60 nm as the orbital radius $a$ gives $n^{1/3}a=0.37$, beyond the Mott value of about 0.26, and a hydrogenic orbital of that radius in silicon would have $U\approx0.13$ eV and $t\approx50$ meV. Deep chalcogen donors in silicon turn metallic at a few $10^{20}\ {\rm cm^{-3}}$. The model is insulating because $t/U=0.02$ was chosen independently of the decay length, so the gap and moment must be checked for any real defect. Real deep centres are also randomly placed. With the model's decay length, $J\propto t^2\propto e^{-2r/(0.60\,{\rm nm})}$, so increasing one separation by 0.1 nm multiplies that coupling by $e^{-0.333}=0.72$. This 28% reduction exceeds the shell corrections found above.

At 300 K the thermal energy is 25.85 meV and $J/k_BT=0.03$, so this coupling would leave the spins almost uncorrelated. The magnetic dipole scale at the same spacing is about 0.05 μeV, far below $J$. Direct exchange, the silicon valley structure, spin-orbit anisotropy and spin-dependent relaxation are outside the model. An approximate density functional can also misplace the defect orbital's extent: at fixed $U$, a 10% increase in $t$ raises the leading $J$ by 21%. The factor $3/2$ converts collinear energies into a coupling; it cannot repair errors in those energies.

## Values computed for the example and the checks

```
Collinear energies, ferro and checkerboard: 0.750, -0.750 J per defect
Collinear difference: 1.500 J per defect
Two-spin collinear difference: 0.500 J
Two-spin singlet-triplet gap: 1.000 J
Checkerboard energy variance, eight-spin torus: 12.000 J^2
Spin-wave ground energy: -0.8957 J per defect
Rigorous lower bound: -1.0000 J per defect
Bias if quantum energy is used with 1.5: 9.7 %
Rough silicon lattice constant: 0.543 nm
Defect spacing: 1.629 nm
Host sites per defect: 216 sites
Host sites in two- and eight-defect cells: 432, 1728 sites
On-site repulsion U: 0.500 eV
Amplitude decay length: 0.60 nm
Hopping in shell 1: 10.000 meV
Hopping in shell 2: 3.248 meV
Hopping in shell 3: 1.370 meV
Ferromagnetic energy from isolated defects: 0.0000 meV per defect
Checkerboard energy: -1.2232 meV per defect
Ferro minus layered: 0.5967 meV per defect
Ferro minus columnar: 0.9640 meV per defect
Ferro minus checkerboard: 1.2232 meV per defect
Ferro minus checkerboard, eight-defect cell: 9.7858 meV
Checkerboard moment: 0.9951 electron spins
Ferro and checkerboard gaps: 0.358, 0.456 eV
Extracted J: 0.8155 meV
Extracted J/kB: 9.46 K
J from two-defect cell: 0.8155 meV
Separated J1: 0.7953 meV
Separated J2: 0.0844 meV
Separated J3: 0.0151 meV
Exact two-defect singlet-triplet gap: 0.7987 meV
Leading estimate 4t^2/U: 0.8000 meV
J with nearest hopping only: 0.7971 meV
Measured coefficient of (t/U)^2 reduction: 8.977 (no unit)
Higher-order reduction in example: 0.36 %
Gamma-only J, all hops: 1.7362 meV
Gamma-only factor, nearest hops: 1.994 (no unit)
Bias from third shell: 2.54 %
Estimated bias from fifth shell: 0.49 %
Layered difference wrongly divided by 1.5: 0.3978 meV
J' for H = -2J' sum over pairs S.S: -0.4077 meV
J' for H = -J' sum over pairs of unit spins: -0.2039 meV
Assumed error in cell energy difference: 1.0 meV
Resulting J error, two-defect cell: 0.333 meV
Resulting J error, eight-defect cell: 0.083 meV
Magnetic dipole scale: 0.0498 microeV
Thermal energy at 300 K: 25.85 meV
J divided by thermal energy at 300 K: 0.0315 (no unit)
```
